# Reorientation temperature and magnetic-resonance averaging of a Jahn–Teller vacancy centre: a program that tests the result

```python
"""Reorientation of a Jahn-Teller vacancy and averaging of its resonance lines.
Result under test: k = nu0*exp(-E/(kB*T)) gives T = E/(kB*ln(nu0/k)), and
two equal lines split by delta merge when k >= pi*delta/sqrt(2).
E: barrier (eV); nu0: total attempt frequency (Hz); k: total leaving rate (1/s);
f: vibration frequency in one well (Hz). A ring of three wells has two exits
per well, so nu0 = 2*f. Neglected tunnelling and strain are also sized.
Line-shape functions use MHz and microseconds.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

kB = const.k / const.e
h = const.h / const.e
E, nu0, k = 0.07, 1.0e13, 1.0e7
f = nu0 / 2
hf = h * f


def hop_temperature(rate, barrier=E, attempt=nu0):
    return barrier / (kB * np.log(attempt / rate))


T = hop_temperature(k)

# Classical flux over both barrier tops, with the full cosine well.
def classical_ring_rate(temp):
    kt = kB * temp
    inertia = E / (2 * (2 * np.pi * f) ** 2)
    well = quad(lambda a: np.exp(-E * (1 - np.cos(a)) / (2 * kt)),
                -np.pi, np.pi, points=[0], epsabs=1e-11)[0]
    return 2 * np.sqrt(kt / (2 * np.pi * inertia)) * np.exp(-E / kt) / well


T_ring = brentq(lambda t: classical_ring_rate(t) / k - 1, 45, 75)
assert abs(T_ring - T) < 0.3  # anharmonic well changes the prefactor slightly

# Resonance spectrum of a centre hopping among equally populated orientations.
def exchange_matrix(shifts, rate):
    n = len(shifts)
    hopping = np.full((n, n), rate / (n - 1))
    np.fill_diagonal(hopping, -rate)
    return hopping + 2j * np.pi * np.diag(shifts)


def spectrum(freq, shifts, rate):
    n = len(shifts)
    a = 2j * np.pi * freq[:, None, None] * np.eye(n)
    a = a - exchange_matrix(shifts, rate)
    b = np.full((len(freq), n, 1), 1.0 / n, dtype=complex)
    return np.linalg.solve(a, b)[:, :, 0].sum(axis=1).real


def largest_merged_splitting(pattern, rate):
    low, high = 0.1 * rate, 2.0 * rate

    def maxima(split):
        grid = np.linspace(-0.5, 1.5, 2001) * split
        y = spectrum(grid, np.array(pattern) * split, rate)
        return np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:]))

    assert maxima(low) == 1 and maxima(high) == 2
    for _ in range(25):
        mid = (low + high) / 2
        if maxima(mid) == 1:
            low = mid
        else:
            high = mid
    return (low + high) / 2


k_MHz = k / 1e6
merge_formula = np.sqrt(2) * k_MHz / np.pi
merge_two = largest_merged_splitting([0.0, 1.0], k_MHz)
merge_three = largest_merged_splitting([1.0, 0.0, 0.0], k_MHz)
assert abs(merge_two / merge_formula - 1) < 0.01

microwave, g_value, g_difference = 1.0e10, 2.0, 0.006
split = microwave * g_difference / g_value / 1e6
mT_per_MHz = const.h * 1e6 / (
    g_value * const.physical_constants["Bohr magneton"][0]) * 1e3
k_merge = np.pi * split / np.sqrt(2)
k_merge_three = split * k_MHz / merge_three
T_merge = hop_temperature(k_merge * 1e6)
T_merge_three = hop_temperature(k_merge_three * 1e6)

# Slow-exchange width measured on the numerical spectrum.
grid = np.linspace(-8, 8, 16001)
line = spectrum(grid, np.array([0.0, split]), k_MHz)
above = grid[line >= line.max() / 2]
width_numeric = above[-1] - above[0]
width_formula = k_MHz / np.pi
assert abs(width_numeric / width_formula - 1) < 0.05

# Direct random hopping tests the equation used for the spectrum.
rng = np.random.default_rng(7)
paths, steps, dt = 20000, 500, 1e-4
site = rng.choice(np.array([-1.0, 1.0]), paths)
phase = np.zeros(paths)
for _ in range(steps):
    phase += 2 * np.pi * site * split / 2 * dt
    site[rng.random(paths) < k_MHz * dt] *= -1
signal_random = np.mean(np.exp(1j * phase))
generator = exchange_matrix(np.array([-split / 2, split / 2]), k_MHz)
signal_matrix = (expm(generator * steps * dt) @ np.array([0.5, 0.5])).sum()
assert abs(signal_random - signal_matrix) < 0.03  # sampling error near 0.007

# Scattering solution tests transmission through an inverted parabola.
def parabola_transmission(energy):
    edge = 15.0

    def local_wave(y):
        p = np.sqrt(y * y + 2 * energy)
        return p, y / (2 * p * p), p ** -0.5

    p, slope, amp = local_wave(edge)
    start = np.array([amp, (1j * p - slope) * amp], dtype=complex)
    sol = solve_ivp(lambda y, w: [w[1], -(y * y + 2 * energy) * w[0]],
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    p, slope, amp = local_wave(-edge)
    incoming = (psi / amp + (dpsi + slope * psi) / (1j * p * amp)) / 2
    return 1 / abs(incoming) ** 2


for energy in (-0.5, -0.2, 0.3):
    exact = expit(2 * np.pi * energy)
    assert abs(parabola_transmission(energy) / exact - 1) < 2e-3

# Thermal average of the transmission, then the corrected temperature.
def tunnel_factor(temp):
    x = hf / (2 * kB * temp)
    return np.sinh(x) / np.sin(x)


x_T = hf / (2 * kB * T)
average = quad(lambda u: expit(2 * np.pi * u * kB * T / hf) * np.exp(-u),
               -60, 40, points=[0], limit=300)[0]
factor_numeric = average * kB * T / hf * 2 * np.sinh(x_T)
assert abs(factor_numeric / tunnel_factor(T) - 1) < 1e-5
T_tunnel = brentq(lambda t: np.log(nu0 / k) - E / (kB * t)
                  + np.log(tunnel_factor(t)), 42, T)
T_cross = hf / (2 * np.pi * kB)

# Semiclassical transmission through the complete cosine barrier.
nodes, weights = np.polynomial.legendre.leggauss(80)
s = nodes * np.pi / 2
energies = np.linspace(hf / 2, E + 0.12, 4001)
exponent = 2 * np.pi * (E - energies) / hf
for i, energy in enumerate(energies):
    if energy < E:
        turn = 2 * np.arccos(np.sqrt(energy / E))
        angle = turn * np.sin(s)
        excess = np.maximum(E * np.cos(angle / 2) ** 2 - energy, 0)
        integrand = np.sqrt(E * excess) * turn * np.cos(s)
        exponent[i] = 2 / hf * np.pi / 2 * np.sum(weights * integrand)
transmission = expit(-exponent)


def cosine_rate(temp):
    y = transmission * np.exp(-energies / (kB * temp))
    integral = np.sum((y[1:] + y[:-1]) * np.diff(energies)) / 2
    return 2 / h * 2 * np.sinh(hf / (2 * kB * temp)) * integral


T_cosine = brentq(lambda t: np.log(cosine_rate(t) / k), 42, 62)
assert abs(T_cosine - T_tunnel) < 2.0  # parabola is only the barrier top
assert T_cosine < T - 2.0

# Quantum ring: coherent tunnelling and localization by strain.
B = hf ** 2 / (9 * E)


def ring_states(cut, bias=0.0):
    m = np.arange(-cut, cut + 1)
    n = len(m)
    ham = np.diag(B * m ** 2 + E / 2)
    ham -= E / 4 * (np.eye(n, k=3) + np.eye(n, k=-3))
    ham -= bias / 3 * (np.eye(n, k=1) + np.eye(n, k=-1))
    levels, vectors = np.linalg.eigh(ham)
    return m, levels, vectors[:, 0]


def favoured_well_probability(bias):
    m, _, coeff = ring_states(40, bias)
    phi = (np.arange(3000) + 0.5) * 2 * np.pi / 3000 - np.pi
    density = abs(np.exp(1j * np.outer(phi, m)) @ coeff) ** 2
    return density[abs(phi) < np.pi / 3].sum() / density.sum()


levels = ring_states(40)[1]
gap = levels[1] - levels[0]
levels_small = ring_states(30)[1]
gap_shift = abs(gap - (levels_small[1] - levels_small[0])) / gap
assert gap_shift < 1e-4
points = 900
step = 2 * np.pi / points
phi = np.arange(points) * step
ham = np.diag(2 * B / step ** 2 + E / 2 * (1 - np.cos(3 * phi)))
off = -B / step ** 2
ham += off * (np.eye(points, k=1) + np.eye(points, k=-1))
ham[0, -1] = ham[-1, 0] = off
levels_grid = np.linalg.eigvalsh(ham)
gap_grid = levels_grid[1] - levels_grid[0]
assert abs(gap_grid / gap - 1) < 0.02  # second-order grid error

strain = 0.001
prob_free = favoured_well_probability(0.0)
prob_strain = favoured_well_probability(strain)
assert abs(prob_free - 1 / 3) < 1e-3 and prob_strain > 0.999

print(f"Barrier: {E:.3f} eV")
print(f"Total attempt frequency: {nu0/1e12:.1f} THz")
print(f"Required hop rate: {k_MHz:.1f} MHz")
print(f"ln(attempt frequency / hop rate): {np.log(nu0/k):.4f}")
print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Temperature for required hops: {T:.2f} K")
print(f"Thermal energy there: {kB*T*1e3:.3f} meV")
print(f"Classical cosine-ring temperature: {T_ring:.2f} K")
print(f"Temperature, barrier 0.01 eV lower: "
      f"{hop_temperature(k, E-0.01):.2f} K")
print(f"Temperature, barrier 0.01 eV higher: "
      f"{hop_temperature(k, E+0.01):.2f} K")
print(f"Temperature, attempt frequency / 10: "
      f"{hop_temperature(k, E, nu0/10):.2f} K")
print(f"Temperature, attempt frequency x 10: "
      f"{hop_temperature(k, E, nu0*10):.2f} K")
print(f"Largest merged splitting, formula: {merge_formula:.3f} MHz")
print(f"Largest merged splitting, spectrum: {merge_two:.3f} MHz")
print(f"Same splitting in field: {merge_formula*mT_per_MHz:.3f} mT")
print(f"Largest merged splitting, 1:2 lines: {merge_three:.3f} MHz")
print(f"Spectrometer frequency: {microwave/1e9:.1f} GHz")
print(f"g value: {g_value:.3f}; g difference: {g_difference:.3f}")
print(f"Example line splitting: {split:.2f} MHz")
print(f"Example splitting in field: {split*mT_per_MHz:.3f} mT")
print(f"Slow-exchange full width, formula: {width_formula:.3f} MHz")
print(f"Slow-exchange full width, spectrum: {width_numeric:.3f} MHz")
print(f"Hop rate to merge equal lines: {k_merge:.2f} MHz")
print(f"Temperature to merge equal lines: {T_merge:.2f} K")
print(f"Hop rate to merge 1:2 lines: {k_merge_three:.2f} MHz")
print(f"Temperature to merge 1:2 lines: {T_merge_three:.2f} K")
print(f"Vibration frequency in one well: {f/1e12:.1f} THz")
print(f"Vibration quantum: {hf*1e3:.3f} meV")
print(f"x = quantum / (2 thermal energy): {x_T:.4f}")
print(f"Tunnelling factor at classical answer: {tunnel_factor(T):.3f}")
print(f"Tunnelling-corrected temperature, parabola: {T_tunnel:.2f} K")
print(f"Tunnelling-corrected temperature, cosine: {T_cosine:.2f} K")
print(f"Shift from classical answer, cosine: {T_cosine-T:.2f} K")
print(f"Parabolic formula fails below: {T_cross:.2f} K")
print(f"Ground tunnelling splitting: {gap*1e9:.2f} neV")
print(f"Ground tunnelling splitting / h: {gap/h/1e6:.2f} MHz")
print(f"Relative splitting shift, basis 61 to 81: {gap_shift:.1e}")
print(f"Relative difference from grid method: {abs(gap_grid/gap-1):.1e}")
print(f"Chosen strain bias: {strain*1e3:.2f} meV")
print(f"Favoured-well probability, no strain: {prob_free:.4f}")
print(f"Favoured-well probability, strain, ground state: {prob_strain:.6f}")
print(f"Thermal population ratio under strain: "
      f"{np.exp(-strain/(kB*T)):.3f}")
print(f"Temperature change for 1 meV barrier change: "
      f"{hop_temperature(k, E+strain)-T:.2f} K")
print("success")
```

Output:

```
Barrier: 0.070 eV
Total attempt frequency: 10.0 THz
Required hop rate: 10.0 MHz
ln(attempt frequency / hop rate): 13.8155
Boltzmann constant: 8.617333e-05 eV/K
Temperature for required hops: 58.80 K
Thermal energy there: 5.067 meV
Classical cosine-ring temperature: 58.88 K
Temperature, barrier 0.01 eV lower: 50.40 K
Temperature, barrier 0.01 eV higher: 67.20 K
Temperature, attempt frequency / 10: 70.56 K
Temperature, attempt frequency x 10: 50.40 K
Largest merged splitting, formula: 4.502 MHz
Largest merged splitting, spectrum: 4.502 MHz
Same splitting in field: 0.161 mT
Largest merged splitting, 1:2 lines: 4.982 MHz
Spectrometer frequency: 10.0 GHz
g value: 2.000; g difference: 0.006
Example line splitting: 30.00 MHz
Example splitting in field: 1.072 mT
Slow-exchange full width, formula: 3.183 MHz
Slow-exchange full width, spectrum: 3.219 MHz
Hop rate to merge equal lines: 66.64 MHz
Temperature to merge equal lines: 68.15 K
Hop rate to merge 1:2 lines: 60.21 MHz
Temperature to merge 1:2 lines: 67.58 K
Vibration frequency in one well: 5.0 THz
Vibration quantum: 20.678 meV
x = quantum / (2 thermal energy): 2.0406
Tunnelling factor at classical answer: 4.242
Tunnelling-corrected temperature, parabola: 51.54 K
Tunnelling-corrected temperature, cosine: 52.11 K
Shift from classical answer, cosine: -6.69 K
Parabolic formula fails below: 38.19 K
Ground tunnelling splitting: 223.53 neV
Ground tunnelling splitting / h: 54.05 MHz
Relative splitting shift, basis 61 to 81: 3.4e-10
Relative difference from grid method: 1.2e-03
Chosen strain bias: 1.00 meV
Favoured-well probability, no strain: 0.3333
Favoured-well probability, strain, ground state: 0.999999
Thermal population ratio under strain: 0.821
Temperature change for 1 meV barrier change: 0.84 K
success
```
